\section*{Stress relaxation of a film by power-law creep}

\subsection*{Statement}

A film bonded to a rigid substrate is held at a fixed temperature from time $t=0$. Axes 1 and 2 lie in the plane of the film, axis 3 is its normal, and tensile stress is positive. At $t=0$ the film carries an equibiaxial stress $\sigma_{11}=\sigma_{22}=\sigma_0$ of magnitude $s_0=|\sigma_0|>0$. The creep strain is written $e_{ij}$. Let a uniaxial stress $\sigma$ along the normal produce the creep rate
\begin{equation}
\dot e_{33}=A\,\phi(\sigma),\qquad \phi(u)=|u|^{n-1}u,\qquad A>0,\quad n>1,
\label{eq:uni}
\end{equation}
where $A$ and $n$ are constants at the temperature of the hold. Then the stress in the film stays equibiaxial and keeps its sign, and its magnitude falls as
\begin{equation}
s(t)=s_0\left[1+\tfrac12\,(n-1)\,M A\,s_0^{\,n-1}\,t\right]^{-1/(n-1)} .
\label{eq:result}
\end{equation}
Here $M$ is the biaxial modulus, the ratio of an equibiaxial stress to the in-plane elastic strain that it produces. The premises are the following.
\begin{enumerate}
\item The film is homogeneous, laterally unbounded and uniformly stressed. Its upper surface is free, so that $\sigma_{13}=\sigma_{23}=\sigma_{33}=0$. The substrate keeps the in-plane components of the total strain constant during the hold.
\item Strains are small, and the total strain is the sum of elastic, thermal and creep parts. The elasticity is linear, with a positive definite stiffness.
\item The creep rate is a continuously differentiable function of the current stress, with no dependence on time or accumulated strain. It conserves volume and is unchanged when a hydrostatic pressure is added.
\item The elastic law and the creep law are invariant under a rotation by $2\pi/k$ about the normal, for some integer $k\ge3$.
\end{enumerate}
An isotropic film satisfies the fourth premise, and for it the direction of the uniaxial stress that defines $A$ is immaterial.

With the characteristic time
\begin{equation}
t_*=\frac{2}{(n-1)\,M A\,s_0^{\,n-1}}
\label{eq:tstar}
\end{equation}
the result reads $s=s_0(1+t/t_*)^{-1/(n-1)}$. It is derived below first for an element with two shear modes, and then from the four premises.

\subsection*{An element with two shear modes}

A shear mode is a simple shear of amount $\gamma$ on a fixed plane with unit normal $\mathbf m$, along a fixed unit direction $\mathbf d$ in that plane. Its strain is $\gamma P$, with $P=(\mathbf d\otimes\mathbf m+\mathbf m\otimes\mathbf d)/2$, and has the principal values $\gamma/2$, $0$ and $-\gamma/2$. A nonzero strain that conserves volume and is the same in all in-plane directions has principal values in the ratio $1:1:-2$, none of which is zero. One mode therefore cannot supply such a strain, and the smallest model built from shear modes needs at least two.

Take two modes on planes inclined at half a right angle to the film. Mode 1 has $\mathbf m=(1,0,1)/\sqrt2$ and $\mathbf d=(1,0,-1)/\sqrt2$, and mode 2 has $\mathbf m=(0,1,1)/\sqrt2$ and $\mathbf d=(0,1,-1)/\sqrt2$. Then
\begin{equation}
P_1=\tfrac12\,\mathrm{diag}(1,0,-1),\qquad P_2=\tfrac12\,\mathrm{diag}(0,1,-1),
\end{equation}
and the creep strain $\gamma_1P_1+\gamma_2P_2$, counted from the start of the hold, has the components
\begin{equation}
e_{11}=\frac{\gamma_1}{2},\qquad e_{22}=\frac{\gamma_2}{2},\qquad e_{33}=-\frac{\gamma_1+\gamma_2}{2}.
\label{eq:strain}
\end{equation}
Each mode is driven by its resolved shear stress $\tau_i=\mathrm{tr}(\boldsymbol\sigma P_i)$ and obeys a power law with a constant $B>0$:
\begin{equation}
\dot\gamma_i=B\,\phi(\tau_i),\qquad \tau_1=\frac{\sigma_{11}-\sigma_{33}}{2},\qquad \tau_2=\frac{\sigma_{22}-\sigma_{33}}{2}.
\label{eq:modes}
\end{equation}

\paragraph{Uniaxial stress.} A stress $\sigma$ along axis 3 gives $\tau_1=\tau_2=-\sigma/2$. Equations \eqref{eq:strain} and \eqref{eq:modes} then give $\dot e_{33}=B\,\phi(\sigma/2)=2^{-n}B\,\phi(\sigma)$. The element thus obeys Eq.~\eqref{eq:uni} with
\begin{equation}
A=2^{-n}B .
\label{eq:AB}
\end{equation}

\paragraph{Elasticity.} Give the element cubic elastic constants $C_{11}$, $C_{12}$ and $C_{44}$, with the cube axes along 1, 2 and 3. The modes produce no off-diagonal strain in these axes, so the off-diagonal stresses stay zero and $C_{44}$ drops out. Let $\varepsilon_1,\varepsilon_2,\varepsilon_3$ be the elastic strains along the axes. The free surface requires
\begin{equation}
\sigma_{33}=C_{12}(\varepsilon_1+\varepsilon_2)+C_{11}\varepsilon_3=0 .
\label{eq:free}
\end{equation}
Eliminate $\varepsilon_3$ from Hooke's law, and introduce the mean in-plane stress $\sigma=(\sigma_{11}+\sigma_{22})/2$ and the half difference $\delta=(\sigma_{11}-\sigma_{22})/2$. This gives
\begin{equation}
\sigma=M\,\frac{\varepsilon_1+\varepsilon_2}{2},\qquad \delta=D\,\frac{\varepsilon_1-\varepsilon_2}{2},
\label{eq:hooke}
\end{equation}
with the moduli
\begin{equation}
M=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}},\qquad D=C_{11}-C_{12}.
\label{eq:M}
\end{equation}
Both are positive because the stiffness is positive definite.

\subsection*{Solution in closed form}

In the film $\sigma_{33}=0$, so Eqs.~\eqref{eq:modes} and \eqref{eq:AB} give $\dot\gamma_1=A\,\phi(\sigma_{11})$ and $\dot\gamma_2=A\,\phi(\sigma_{22})$. The total in-plane strain and the thermal strain are constant during the hold. Each increment of in-plane creep strain is therefore balanced by an opposite increment of elastic strain: $\dot\varepsilon_1=-\dot\gamma_1/2$ and $\dot\varepsilon_2=-\dot\gamma_2/2$. Equation \eqref{eq:hooke} becomes
\begin{equation}
\dot\sigma=-\frac{MA}{4}\left[\phi(\sigma+\delta)+\phi(\sigma-\delta)\right],
\label{eq:mean}
\end{equation}
\begin{equation}
\dot\delta=-\frac{DA}{4}\left[\phi(\sigma+\delta)-\phi(\sigma-\delta)\right].
\label{eq:diff}
\end{equation}
Since $\phi$ is increasing, the bracket in Eq.~\eqref{eq:diff} has the sign of $\delta$, and $\delta^2$ cannot grow. The initial stress has $\delta=0$, so $\delta$ stays zero. The two modes then shear equally, $\gamma_1=\gamma_2=\gamma$, and Eq.~\eqref{eq:mean} reduces to
\begin{equation}
\dot\sigma=-\tfrac12\,MA\,\phi(\sigma).
\label{eq:ode}
\end{equation}
The factor $1/2$ comes from Eq.~\eqref{eq:strain}: both modes contribute to the strain along the normal, which defines $A$, while each in-plane axis receives the contribution of one mode.

As long as $\sigma$ is nonzero, its magnitude obeys $\dot s=-MAs^n/2$, so that
\begin{equation}
\frac{d}{dt}\,s^{1-n}=\tfrac12\,(n-1)MA,\qquad s^{1-n}=s_0^{\,1-n}+\tfrac12\,(n-1)MA\,t .
\label{eq:linear}
\end{equation}
The right side of the second equation is finite at every finite time, so the stress does not reach zero and keeps its sign. Raising that equation to the power $-1/(n-1)$ gives Eq.~\eqref{eq:result}.

The constraint $\sigma/M+\gamma/2=\sigma_0/M$ fixes the shear of each mode,
\begin{equation}
\gamma(t)=\frac{2\,[\sigma_0-\sigma(t)]}{M}.
\label{eq:gamma}
\end{equation}
The creep strain along the normal is $-\gamma$. By Eq.~\eqref{eq:free} the elastic strain along the normal changes by $(C_{12}/C_{11})\gamma$. The relative change of the thickness $h$ during the hold is the sum of the two,
\begin{equation}
\frac{\Delta h}{h}=-\left(1-\frac{C_{12}}{C_{11}}\right)\gamma .
\label{eq:thick}
\end{equation}
A compressed film has $\gamma<0$ and thickens as it relaxes.

The elastic energy per unit volume is $W=s^2/M$. The two modes dissipate the power $\tau_1\dot\gamma_1+\tau_2\dot\gamma_2=As^{n+1}$ per unit volume, and Eq.~\eqref{eq:ode} gives
\begin{equation}
\dot W=\frac{2s\dot s}{M}=-A\,s^{n+1}.
\label{eq:energy}
\end{equation}
The stored energy lost by the film thus equals the work dissipated in the modes.

\subsection*{Proof of the general statement}

Consider a symmetric tensor $T$ that is invariant under a rotation by $\theta=2\pi/k$ about axis 3. The rotation turns the pair $(T_{13},T_{23})$ through $\theta$ and the pair $(T_{11}-T_{22},\,2T_{12})$ through $2\theta$. For $k\ge3$ neither angle is a multiple of $2\pi$, so both pairs vanish and $T$ has the form $\mathrm{diag}(a,a,b)$. By the fourth premise, the elastic strain and the creep rate produced by a stress of this form have this form too. In particular, an equibiaxial stress $\sigma$ produces the same elastic strain $\sigma/M$ in all in-plane directions.

An equibiaxial stress is the sum of a hydrostatic stress and a uniaxial stress of opposite sign along the normal:
\begin{equation}
\mathrm{diag}(\sigma,\sigma,0)=\sigma\,\mathrm{diag}(1,1,1)+\mathrm{diag}(0,0,-\sigma).
\end{equation}
By the third premise the hydrostatic part has no effect on creep, and Eq.~\eqref{eq:uni} gives $\dot e_{33}=-A\,\phi(\sigma)$. The two in-plane rates are equal and the trace vanishes, so
\begin{equation}
\dot e_{11}=\dot e_{22}=\tfrac12\,A\,\phi(\sigma),\qquad \dot e_{12}=0 .
\label{eq:biax}
\end{equation}
An equibiaxial stress therefore meets all the constraints of the substrate if $\dot\sigma/M+\dot e_{11}=0$, which is Eq.~\eqref{eq:ode}.

It remains to exclude other solutions. The in-plane compliance is positive definite and can be inverted, so the three in-plane stresses obey a system of first-order differential equations with a continuously differentiable right side. By the Picard--Lindel\"of theorem its solution for a given initial stress is unique. The equibiaxial solution is that solution, and Eq.~\eqref{eq:linear} completes the proof.

\subsection*{Consequences}

The stress falls to half its initial value at
\begin{equation}
t_{1/2}=\left(2^{\,n-1}-1\right)t_* .
\label{eq:half}
\end{equation}
Since $t_*$ is proportional to $s_0^{\,1-n}$, each further halving takes $2^{n-1}$ times as long as the one before.

Dropping the positive term $s_0^{\,1-n}$ from Eq.~\eqref{eq:linear} gives an upper bound that is independent of the initial stress:
\begin{equation}
s(t)<s_b(t)=\left[\tfrac12\,(n-1)MA\,t\right]^{-1/(n-1)},\qquad \frac{s}{s_b}=\left(1+\frac{t_*}{t}\right)^{-1/(n-1)} .
\label{eq:bound}
\end{equation}
The ratio tends to 1 as $t/t_*$ grows. Films with the same $M$, $A$ and $n$ but different initial stresses thus approach one curve.

If $n$ tends to 1 at a fixed initial relative rate $r=MAs_0^{\,n-1}/2$, Eq.~\eqref{eq:result} tends to the exponential $s=s_0\exp(-rt)$.

\subsection*{Numbers for copper on silicon}

Let the element represent a Cu film with a cube axis along the normal, on a Si substrate treated as rigid, heated to $T=300\,^\circ$C and held there. The compiled room-temperature elastic constants of Cu are $C_{11}=168.3$ GPa and $C_{12}=121.2$ GPa (Blaschke). The compiled linear expansion coefficients near room temperature are $\alpha_f=16.5$ ppm/K for Cu and $\alpha_s=2.6$ ppm/K for Si (Kaye and Laby Online). The model assumes that these four values hold unchanged up to $T$. Equation \eqref{eq:M} gives $M=114.9$ GPa.

Assume that the film is free of stress at $T_0=200\,^\circ$C and that no creep occurs during the heating. Its in-plane strain follows the expansion of the substrate, so $\alpha_s(T-T_0)=\alpha_f(T-T_0)+\sigma_0/M$, or
\begin{equation}
\sigma_0=-M(\alpha_f-\alpha_s)(T-T_0)=-160\ \mathrm{MPa}.
\end{equation}
The film is in compression and stores the energy $W=222$ kJ/m$^3$.

For the creep law write $A=\dot e_r/s_r^{\,n}$, and assume $n=5$ and a rate $\dot e_r=1.0 \times 10^{-6}$ s$^{-1}$ at the reference stress $s_r=100$ MPa. The stresses and times that follow rest on these assumed parameters and are those of the model. Equations \eqref{eq:tstar} and \eqref{eq:half} give $t_*=66.8$ s and $t_{1/2}=1002$ s.

The table lists the stress, the shear of each mode and the bound. Its last column is the stress $\sigma'$ of a second film, which has the same parameters except for an assumed stress-free temperature of $20\,^\circ$C.

\begin{center}
\begin{tabular}{rrrrr}
\hline
$t$ (s) & $\sigma$ (MPa) & $\gamma$ (\%) & $s_b$ (MPa) & $\sigma'$ (MPa)\\
\hline
0 & $-160$ & 0 & $\infty$ & $-447$\\
$60$ & $-136$ & $-0.0412$ & $164$ & $-163$\\
$600$ & $-89.9$ & $-0.122$ & $92.3$ & $-92.2$\\
$3600$ & $-58.7$ & $-0.176$ & $59.0$ & $-59.0$\\
$7200$ & $-49.5$ & $-0.192$ & $49.6$ & $-49.6$\\
\hline
\end{tabular}
\end{center}

The initial stresses of the two films differ by a factor of $2.8$, but after $3600$ s their stresses differ by $0.45$\%. For the first film the shear tends to $2\sigma_0/M=-0.278$\% at long times, and by Eq.~\eqref{eq:thick} the thickness then has grown by $0.0778$\%.

\subsection*{The element compared with the general statement}

The element satisfies the premises. Its tensors $P_1$ and $P_2$ are traceless, so its creep conserves volume and does not respond to pressure. A quarter turn about the normal exchanges the two modes and leaves the cubic stiffness unchanged. Numerical integration of its mode equation, written as $dt=-2\,ds/[MB(s/2)^n]$, gives $s=58.69$ MPa for the first film at $3600$ s. Equation \eqref{eq:result} gives $58.69$ MPa.

Two other creep laws satisfy the same premises with the same $A$ and $n$. One adds to the element a third mode, with $P_3=\tfrac12\,\mathrm{diag}(1,-1,0)$ and the same $B$. The other is the isotropic von Mises law
\begin{equation}
\dot e_{ij}=\tfrac32\,A\,\sigma_e^{\,n-1}S_{ij},\qquad \sigma_e=\Big(\tfrac32\sum_{i,j}S_{ij}S_{ij}\Big)^{1/2},
\end{equation}
where $S_{ij}$ is the traceless part of the stress. Inserting four diagonal stresses, with $s>0$, in each law gives the following values of $\dot e_{11}/(As^n)$.

\begin{center}
\begin{tabular}{lccc}
\hline
$(\sigma_{11},\sigma_{22},\sigma_{33})$ & two modes & three modes & von Mises\\
\hline
$(0,0,s)$ & $-1/2$ & $-1/2$ & $-1/2$\\
$(s,s,0)$ & $1/2$ & $1/2$ & $1/2$\\
$(s,0,0)$ & $1/2$ & $1$ & $1$\\
$(s,-s,0)$ & $1/2$ & $(2^n+1)/2$ & $3^{(n+1)/2}/2$\\
\hline
\end{tabular}
\end{center}

For $n=5$ the last row shows that the three laws are distinct: its entries are $1/2$, $16.5$ and $13.5$. The third row shows why the direction in Eq.~\eqref{eq:uni} has to be specified for an anisotropic film. A uniaxial test of the two-mode element along axis 1 yields the coefficient $A/2$, and using it in place of $A$ in Eq.~\eqref{eq:tstar} would double $t_*$. In the first two rows the laws agree, as Eq.~\eqref{eq:biax} and the argument leading to it require. The film stays in the state of the second row, or its negative, throughout the hold. Each law is odd in the stress, so for equal $M$ and $s_0$ all three give the relaxation of Eq.~\eqref{eq:result}.